**Rotational averaging of lamp nonuniformity**

The program tests the attenuation $g=\gamma/\sqrt{\gamma^2+m^2\Omega^2}$ of the temperature ripple of a rotating wafer. Here $\gamma$ is the thermal relaxation rate, $m$ the order of the lamp harmonic and $\Omega$ the angular speed. It integrates the full $T^4$ heat balance on a ring and asserts the amplitude ratio and phase lag for four combinations of $m$ and speed; the largest relative error of the ratio is $6.5\times10^{-5}$. Further assertions cover the start-up ripple, a pattern of bright and dark sectors, lateral conduction, the heat wave through the thickness, a temperature ramp and a short pulse. For a silicon wafer at 1323 K and 90 rpm with a threefold flux modulation of 2%, the ripple falls from 6.56 K at rest to 0.103 K. The lit face has a ripple of 0.118 K, which the thin-wafer law does not capture. For a 1 ms pulse with a threefold pattern the ratio of rotating to resting ripple is 0.99996, so rotation gives practically no averaging of such coarse patterns at this speed.

## Program and output

```python
# Result under test: a wafer turning at angular speed Omega under a lamp flux
# Q*(1 + eta*cos(m*phi)), phi being the laboratory angle, has a late-time
# temperature ripple smaller than that of the wafer at rest by the factor
#     g = gamma / sqrt(gamma**2 + (m*Omega)**2),
# where gamma is the linear thermal relaxation rate. Lateral conduction and
# temperature differences through the thickness are neglected in this law.
# The program tests the law on the full T**4 heat balance and sizes neglected effects.
import numpy as np
from scipy.constants import Stefan_Boltzmann as SIGMA
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded

# Inputs in SI units; material values are rough values for hot silicon.
hot_K, wall_K = 1323.0, 400.0
emissivity = 0.70
density, specific_heat, conductivity = 2330.0, 920.0, 25.0
thickness, wafer_radius = 0.775e-3, 0.150
rpm, folds, eta = 90.0, 3, 0.02
ramp_rate = 150.0
pulse_s = 1.0e-3
gas_conductivity, gas_gap = 0.05, 0.010

areal_capacity = density * specific_heat * thickness
diffusivity = conductivity / (density * specific_heat)
speed = 2 * np.pi * rpm / 60
omega = folds * speed                       # angular frequency seen by an element


def net_emission(T):
    """Net radiative loss of both faces, W/m2."""
    return 2 * emissivity * SIGMA * (T**4 - wall_K**4)


face_loss = 4 * emissivity * SIGMA * hot_K**3    # W/(m2 K), one face
gamma = 2 * face_loss / areal_capacity
flux = net_emission(hot_K)
drive = eta * flux / areal_capacity              # K/s


def attenuation(rate, frequency):
    return rate / np.hypot(rate, frequency)


g = attenuation(gamma, omega)
rest_ripple = drive / gamma
turning_ripple = g * rest_ripple
lag = np.arctan2(omega, gamma)

# Ring of material points obeying the full nonlinear heat balance.
theta = 2 * np.pi * np.arange(24) / 24


def ring(turn_speed, m, start_K, times, ramp=0.0):
    def rate(t, T):
        mean_flux = net_emission(start_K + ramp * t) + areal_capacity * ramp
        lamp = mean_flux * (1 + eta * np.cos(m * (theta + turn_speed * t)))
        return (lamp - net_emission(T)) / areal_capacity
    run = solve_ivp(rate, (0, times[-1]), np.full(theta.size, start_K),
                    method="DOP853", t_eval=times, rtol=1e-10, atol=1e-8)
    assert run.success
    return run.y.T


def harmonic(T, m):
    return 2 * np.mean(T * np.exp(-1j * m * theta))


# Test 1: amplitude ratio and phase; nonlinear terms are of order eta**2 = 4e-4.
worst_ratio = worst_phase = 0.0
for m, relative in ((1, 0.3), (3, 1.0), (5, 3.0), (folds, omega / gamma)):
    turn = relative * gamma / m
    end = 20 / gamma
    moving = harmonic(ring(turn, m, hot_K, [end])[-1], m)
    lamp = flux * (1 + eta * np.cos(m * theta))
    resting_T = (wall_K**4 + lamp / (2 * emissivity * SIGMA))**0.25
    ratio = abs(moving) / abs(harmonic(resting_T, m))
    expected = attenuation(gamma, m * turn)
    worst_ratio = max(worst_ratio, abs(ratio / expected - 1))
    phase = np.angle(moving * np.exp(-1j * m * turn * end))
    worst_phase = max(worst_phase, abs(phase + np.arctan(relative)))
    example_ratio = ratio                   # the last case is the worked example
assert worst_ratio < 5e-4 and worst_phase < 5e-4

# Test 2: start-up from a uniform wafer.
early_times = np.array([np.pi / omega, 1.0])
early_T = ring(speed, folds, hot_K, early_times)
for t, T in zip(early_times, early_T):
    law = drive * (np.exp(1j * omega * t) - np.exp(-gamma * t)) / (gamma + 1j * omega)
    assert abs(harmonic(T, folds) - law) < 1e-3 * abs(law)
early_ripple = abs(harmonic(early_T[0], folds))

# Test 3: equal bright and dark sectors; harmonic sum against matched half-periods.
odd = np.arange(1, 2_000_001, 2, dtype=float)
for w in (1.0, omega / gamma):
    summed_peak = 4 / np.pi * np.sum(w / (1 + (odd * w)**2))
    sector_peak = np.tanh(np.pi / (2 * w))
    assert abs(summed_peak / sector_peak - 1) < 1e-5
    half = np.pi / w
    square = quad(lambda u: (1 - (1 + sector_peak) * np.exp(-u))**2, 0, half)[0]
    sector_rms = np.sqrt(square / half)
    assert sector_rms < attenuation(1.0, w)
assert sector_peak > g


# Test 4: lateral conduction on the whole disc, finite volumes in radius.
def disc_ripple(frequency, cells=1500):
    dr = wafer_radius / cells
    r = (np.arange(cells) + 0.5) * dr
    outer = diffusivity * (r + dr / 2) / (r * dr**2)
    inner = diffusivity * (r - dr / 2) / (r * dr**2)
    outer[-1] = 0.0                         # no heat crosses the rim
    inner[0] = 0.0
    band = np.zeros((3, cells), complex)
    band[0, 1:] = -outer[:-1]
    band[1] = gamma + 1j * frequency + diffusivity * folds**2 / r**2 + outer + inner
    band[2, :-1] = -inner[1:]
    u = solve_banded((1, 1), band, np.full(cells, drive, complex))
    where = int(round(0.100 / dr))
    return abs(u[where]), r[where]


disc_rest, probe_r = disc_ripple(0.0)
disc_turning, _ = disc_ripple(omega)
lateral_rate = diffusivity * folds**2 / probe_r**2
ring_rest = drive / (gamma + lateral_rate)
assert abs((rest_ripple - disc_rest) / (rest_ripple - ring_rest) - 1) < 0.05
disc_g = disc_turning / disc_rest
assert abs(disc_g / attenuation(gamma + lateral_rate, omega) - 1) < 2e-3


# Test 5: heat wave through the thickness, lamps on the front face only.
def slab_ripple(intervals=400):
    dz = thickness / intervals
    weight = np.full(intervals + 1, dz)
    weight[[0, -1]] = dz / 2
    link = conductivity / dz
    band = np.zeros((3, intervals + 1), complex)
    band[0, 1:] = band[2, :-1] = -link
    band[1] = 1j * omega * density * specific_heat * weight + 2 * link
    band[1, [0, -1]] += face_loss - link
    source = np.zeros(intervals + 1, complex)
    source[0] = eta * flux
    u = solve_banded((1, 1), band, source)
    return abs(u[0]), abs(u[-1]), abs(np.sum(weight * u) / thickness)


front, back, slab_mean = slab_ripple()
x = thickness * np.sqrt(1j * omega / diffusivity)
front_factor = abs(x / np.tanh(x))
assert abs(slab_mean / turning_ripple - 1) < 5e-3
# The closed factor leaves out surface loss, a correction below one percent here.
assert abs(front / turning_ripple / front_factor - 1) < 1e-2

# Test 6: ramp. Half a lamp period apart, the wafer-fixed remnant nearly cancels;
# its decay and the rising lamp power each shift the result by about one percent.
ramp_start, ramp_s = hot_K - 2 * ramp_rate, 2.0
pair = ring(speed, folds, ramp_start, [ramp_s - np.pi / omega, ramp_s], ramp_rate)
ramp_measured = abs(harmonic(pair[1], folds) - harmonic(pair[0], folds)) / 2
ramp_ripple = eta * (flux / areal_capacity + ramp_rate) / np.hypot(gamma, omega)
assert abs(ramp_measured / ramp_ripple - 1) < 0.04

# Test 7: short pulse on a diffusive surface, response proportional to 1/sqrt(time).
root = np.sqrt(pulse_s)
real_part = quad(lambda v: np.cos(omega * v * v), 0, root)[0] / root
imag_part = -quad(lambda v: np.sin(omega * v * v), 0, root)[0] / root
pulse_ratio = real_part + 1j * imag_part
assert abs(pulse_ratio - 1) <= omega * pulse_s

gas_rate = 2 * gas_conductivity / gas_gap / areal_capacity

print(f"wafer temperature: {hot_K:.0f} K; wall temperature: {wall_K:.0f} K")
print(f"emissivity of each face (rough): {emissivity:.2f}")
print(f"density (rough): {density:.0f} kg/m3")
print(f"specific heat (rough): {specific_heat:.0f} J/(kg K)")
print(f"thermal conductivity (rough): {conductivity:.0f} W/(m K)")
print(f"wafer thickness: {thickness*1e3:.3f} mm; radius: {wafer_radius*1e3:.0f} mm")
print(f"rotation: {rpm:.0f} rpm; Omega: {speed:.3f} rad/s")
print(f"m: {folds}; flux modulation eta: {eta:.3f}; m*Omega: {omega:.2f} rad/s")
print(f"areal heat capacity: {areal_capacity:.0f} J/(m2 K)")
print(f"absorbed mean flux: {flux/1e3:.1f} kW/m2")
print(f"relaxation rate gamma: {gamma:.4f} 1/s; time 1/gamma: {1/gamma:.2f} s")
print(f"drive s: {drive:.3f} K/s")
print(f"attenuation g from the formula: {g:.5f}")
print(f"attenuation from the full T^4 balance: {example_ratio:.5f}")
print(f"largest relative error of g, four cases: {worst_ratio:.1e}")
print(f"largest phase error, four cases: {worst_phase:.1e} rad")
print(f"ripple amplitude at rest: {rest_ripple:.2f} K")
print(f"ripple amplitude in rotation: {turning_ripple:.4f} K")
print(f"phase lag delta: {np.degrees(lag):.2f} deg")
print(f"displacement of maximum delta/m: {np.degrees(lag)/folds:.2f} deg")
print(f"start-up ripple at {early_times[0]:.3f} s: {early_ripple:.4f} K")
print(f"sector pattern, peak ratio: {sector_peak:.5f}")
print(f"sector pattern, rms ratio: {sector_rms:.5f}")
print(f"thermal diffusivity: {diffusivity*1e6:.2f} mm2/s")
print(f"lateral rate D*m^2/r^2 at {probe_r*1e3:.0f} mm: {lateral_rate:.4f} 1/s")
print(f"disc with conduction, ripple at rest: {disc_rest:.2f} K")
print(f"disc with conduction, ripple in rotation: {disc_turning:.4f} K")
print(f"disc with conduction, attenuation: {disc_g:.5f}")
print(f"radius where lateral rate equals gamma: "
      f"{folds*np.sqrt(diffusivity/gamma)*1e3:.1f} mm")
print(f"slab in rotation, front-face ripple: {front:.4f} K")
print(f"slab in rotation, back-face ripple: {back:.4f} K")
print(f"slab in rotation, thickness-mean ripple: {slab_mean:.4f} K")
print(f"front-face factor |x coth x|: {front_factor:.3f}")
print(f"gas conductivity (rough): {gas_conductivity:.2f} W/(m K); "
      f"gap: {gas_gap*1e3:.0f} mm")
print(f"gas conduction, share added to gamma: {100*gas_rate/gamma:.1f} %")
print(f"attenuation with gamma halved: "
      f"{attenuation(gamma/2, omega):.5f}")
print(f"ramp rate: {ramp_rate:.0f} K/s; ramp start: {ramp_start:.0f} K")
print(f"ramp ripple at {hot_K:.0f} K, estimate: {ramp_ripple:.4f} K")
print(f"ramp ripple from the full balance: {ramp_measured:.4f} K")
print(f"pulse length: {pulse_s*1e3:.1f} ms; m*Omega*t_p: {omega*pulse_s:.4f} rad")
print(f"pulse diffusion length sqrt(D*t_p): "
      f"{np.sqrt(diffusivity*pulse_s)*1e3:.3f} mm")
print(f"pulse ripple, rotating over resting: {abs(pulse_ratio):.6f}")
print("finished without a failed check")
```

It prints:

```
wafer temperature: 1323 K; wall temperature: 400 K
emissivity of each face (rough): 0.70
density (rough): 2330 kg/m3
specific heat (rough): 920 J/(kg K)
thermal conductivity (rough): 25 W/(m K)
wafer thickness: 0.775 mm; radius: 150 mm
rotation: 90 rpm; Omega: 9.425 rad/s
m: 3; flux modulation eta: 0.020; m*Omega: 28.27 rad/s
areal heat capacity: 1661 J/(m2 K)
absorbed mean flux: 241.2 kW/m2
relaxation rate gamma: 0.4426 1/s; time 1/gamma: 2.26 s
drive s: 2.903 K/s
attenuation g from the formula: 0.01565
attenuation from the full T^4 balance: 0.01565
largest relative error of g, four cases: 6.5e-05
largest phase error, four cases: 2.5e-05 rad
ripple amplitude at rest: 6.56 K
ripple amplitude in rotation: 0.1027 K
phase lag delta: 89.10 deg
displacement of maximum delta/m: 29.70 deg
start-up ripple at 0.111 s: 0.2004 K
sector pattern, peak ratio: 0.02459
sector pattern, rms ratio: 0.01420
thermal diffusivity: 11.66 mm2/s
lateral rate D*m^2/r^2 at 100 mm: 0.0105 1/s
disc with conduction, ripple at rest: 6.41 K
disc with conduction, ripple in rotation: 0.1027 K
disc with conduction, attenuation: 0.01603
radius where lateral rate equals gamma: 15.4 mm
slab in rotation, front-face ripple: 0.1183 K
slab in rotation, back-face ripple: 0.1007 K
slab in rotation, thickness-mean ripple: 0.1025 K
front-face factor |x coth x|: 1.151
gas conductivity (rough): 0.05 W/(m K); gap: 10 mm
gas conduction, share added to gamma: 1.4 %
attenuation with gamma halved: 0.00783
ramp rate: 150 K/s; ramp start: 1023 K
ramp ripple at 1323 K, estimate: 0.2088 K
ramp ripple from the full balance: 0.2080 K
pulse length: 1.0 ms; m*Omega*t_p: 0.0283 rad
pulse diffusion length sqrt(D*t_p): 0.108 mm
pulse ripple, rotating over resting: 0.999964
finished without a failed check
```
